# Contact-Density Amplification at the Ions Around an F Centre

## 1. What dimensions and symmetry already fix

An F centre is an electron bound at an anion vacancy in an ionic crystal. Most of its density lies in and near the vacancy, and there a smooth envelope $\varphi(\mathbf r)$ describes it. At a neighbouring nucleus the electron must also be orthogonal to the occupied core orbitals of that ion. The question is what this does to the density at the nucleus.

Suppose that $\varphi$ hardly changes across the core, so that the core sees a constant. Orthogonalization is a linear projection, followed by a common normalization $N$. The amplitude at the nucleus $\mathbf R$ must therefore have the form

$$\psi(\mathbf R)=N F\,\varphi(\mathbf R),$$

where $F$ is a pure number made from the core orbitals alone.

The orbitals enter through the kernel of the projector on the core,

$$P(\mathbf s,\mathbf s')=\sum_c c(\mathbf s)\,c(\mathbf s'),\qquad \mathbf s=\mathbf r-\mathbf R .$$

This kernel has the dimension of an inverse volume. Acting on the constant 1 and evaluated at the nucleus, it gives the dimensionless number $\int P(0,\mathbf s')\,d^3s'$. A constant is spherically symmetric, so only s orbitals contribute. Hence

$$F=1-\sum_{ns}c_{ns}(0)\,I_{ns},\qquad I_{ns}=\int c_{ns}(\mathbf s)\,d^3s .$$

If the core is compressed uniformly, $c(\mathbf s)\to\lambda^{3/2}c(\lambda\mathbf s)$, then $c(0)$ gains a factor $\lambda^{3/2}$ and $I$ a factor $\lambda^{-3/2}$. $F$ is unchanged: it depends on the shape of the core and not on its size.

The density is multiplied by $A=F^2$, the Gourary–Adrian amplification factor, and by $N^2$. The following parts derive this, find the first correction, and evaluate the result for one shell of ions.

**Conventions.** Atomic units are used unless a unit is named. Orbitals are real, and signs are chosen so that $c_{ns}(0)>0$. The nuclei are points, the treatment is nonrelativistic, and the cores are those of free ions, neither distorted nor spin-polarized by the extra electron.

## 2. Orthogonalization

Let $\varphi$ be normalized and write $b_c=\langle c|\varphi\rangle$, where $c$ runs over all cores of all ions. Assume first that cores on different ions do not overlap. The trial state is

$$\psi=N\Big(\varphi-\sum_c b_c\,c\Big).$$

It is orthogonal to each core, because $\langle c|\psi\rangle=N(b_c-b_c)=0$. Its norm gives

$$1=N^2\Big(1-2\sum_c b_c^2+\sum_c b_c^2\Big)
\quad\Rightarrow\quad N^{-2}=1-\sum_c b_c^2 .$$

Thus $N^2\ge1$: removing core components shortens the vector, and normalization restores its length.

If the cores do overlap, with matrix $S_{cc'}=\langle c|c'\rangle$, put $\psi=N(\varphi-\sum_c x_c c)$. Orthogonality requires $Sx=b$. The squared norm of the bracket is then $1-2x\cdot b+x\cdot Sx=1-x\cdot b$, so $N^{-2}=1-b\cdot S^{-1}b$. This form is used below to check the neglect of overlap.

The state $\psi$ is an ansatz, not a solution of the full Schrödinger equation near the ion. Moreover, adding any core component to $\varphi$ leaves the projected function unchanged, since the projection removes it again. The factor $A$ therefore has a definite meaning only together with the requirement that $\varphi$ be smooth through the core.

## 3. The amplitude at a nucleus

At the nucleus $\mathbf R$ of one ion, the cores of other ions contribute only through their tails, which are neglected here. This is safe for compact, well separated cores such as those of the six cations treated below, but not for diffuse neighbouring anions (part 9). The p cores of the ion itself vanish at its nucleus. What remains is

$$\frac{\psi(\mathbf R)}{N}=\varphi(\mathbf R)-\sum_{ns}c_{ns}(0)\,b_{ns}.$$

An s orbital depends only on $s=|\mathbf s|$, so $b_{ns}$ involves only the mean of $\varphi$ over spheres about $\mathbf R$. Expand

$$\varphi(\mathbf R+\mathbf s)=\varphi(\mathbf R)+s_i\partial_i\varphi+\tfrac12 s_is_j\,\partial_i\partial_j\varphi+\dots$$

Odd terms average to zero, and the mean of $s_is_j$ is $s^2\delta_{ij}/3$. The spherical mean is therefore

$$\bar\varphi(s)=\varphi(\mathbf R)+\frac{s^2}{6}\nabla^2\varphi(\mathbf R)+O(s^4).$$

With $M_{ns}=\int c_{ns}\,s^2\,d^3s$ this gives

$$b_{ns}=\varphi(\mathbf R)\,I_{ns}+\tfrac16\nabla^2\varphi(\mathbf R)\,M_{ns}+\dots$$

and, after division by $\varphi(\mathbf R)$,

$$\frac{\psi(\mathbf R)}{N\varphi(\mathbf R)}=F-\frac{1}{6}\,\frac{\nabla^2\varphi}{\varphi}\bigg|_{\mathbf R}\sum_{ns}c_{ns}(0)M_{ns}+\dots$$

To leading order in core size over envelope length,

$$\boxed{\,|\psi(\mathbf R)|^2=N^2A\,|\varphi(\mathbf R)|^2,\qquad A=\Big[1-\sum_{ns}c_{ns}(0)I_{ns}\Big]^2\,}$$

The factor $A$ belongs to the ion species at $\mathbf R$. The factor $N^2$ does not, since it collects overlaps with all the ions, including their p cores. The gradient of $\varphi$ is absent from the amplitude at the nucleus, but it produces the p overlaps in $N$.

The order of the correction can be tested by stretching the envelope while keeping $\zeta R$ fixed, where $1/\zeta$ is its length. Then $\nabla^2\varphi/\varphi$ scales as $\zeta^2$ and the next term as $\zeta^4$. Doubling the length should reduce the error of $F$ by about 4, and the error left after the Laplacian correction by about 16. For the sodium ion the computed reductions are 4.03 and 15.66.

## 4. Hydrogenic cores

For a bare nucleus of charge $Z$ the products $c(0)I$ can be found in closed form. With $x=2Zs/n$, the ns orbital is

$$c_n(s)=\frac{c_n(0)}{n}\,L^{1}_{n-1}(x)\,e^{-x/2},$$

because $L^1_{n-1}(0)=n$.

*Normalization.* The polynomials $L^1_k$ are orthogonal with weight $xe^{-x}$ and have squared norm $k+1$. Their recurrence relation is $xL^1_k=2(k+1)L^1_k-(k+1)(L^1_{k-1}+L^1_{k+1})$. Multiplying by $L^1_k\,xe^{-x}$ and integrating, with $k=n-1$, gives $\int_0^\infty x^2e^{-x}(L^1_{n-1})^2dx=2n^2$. Hence

$$1=\frac{c_n(0)^2}{n^2}\,4\pi\Big(\frac{n}{2Z}\Big)^3 2n^2
\quad\Rightarrow\quad c_n(0)^2=\frac{Z^3}{\pi n^3}.$$

*Integral.* Let $J_k=\int_0^\infty x^2L^1_k(x)e^{-x/2}dx$. The generating function $\sum_k t^kL^1_k(x)=(1-t)^{-2}e^{-xt/(1-t)}$ and $\int_0^\infty x^2e^{-px}dx=2/p^3$ with

$$p=\frac12+\frac{t}{1-t}=\frac{1+t}{2(1-t)}$$

give

$$\sum_kJ_kt^k=\frac{2}{(1-t)^2}\,\frac{8(1-t)^3}{(1+t)^3}=\frac{16(1-t)}{(1+t)^3}.$$

Since $(1+t)^{-3}=\sum_k(-1)^k\tfrac12(k+1)(k+2)t^k$, the coefficient of $t^k$ is

$$J_k=16(-1)^k\,\frac{(k+1)(k+2)+k(k+1)}{2}=16(-1)^k(k+1)^2 .$$

With $k=n-1$,

$$c_n(0)I_n=\frac{c_n(0)^2}{n}\,4\pi\Big(\frac{n}{2Z}\Big)^3J_{n-1}
=\frac{Z^3}{\pi n^4}\,\frac{\pi n^3}{2Z^3}\,16(-1)^{n-1}n^2=(-1)^{n-1}8n .$$

The charge $Z$ has cancelled, as the scaling argument requires. The successive products are $8,-16,24,\dots$. A filled 1s core gives $F=1-8=-7$ and $A=49$. Filled 1s and 2s shells give $F=1-8+16=9$ and $A=81$. With 3s added, $F=-15$ and $A=225$. The sign of $F$ alternates, but the density contains its square.

These numbers show why the amplification is large. Each product $c(0)I$ is much larger than 1 in magnitude, and although the signs alternate the sums are still $8$, $-8$ and $16$, so the core term at the nucleus outweighs the envelope that was there.

## 5. Real ions

In a real ion the core electrons repel each other. Restricted Hartree–Fock calculations for the free ions give:

| Ion | filled s shells | $F$ | $A$ |
|---|---|---|---|
| Li⁺ | 1s | −8.10 | 65.6 |
| Na⁺ | 1s, 2s | 13.4 | 180.8 |
| K⁺ | 1s, 2s, 3s | −22.8 | 518.4 |

The signs follow the hydrogenic pattern, and the magnitudes exceed the bare-nucleus values 7, 9 and 15. At this level of theory the difference is due to the mean-field interaction among the core electrons, since nothing else distinguishes the two calculations. A uniform change of orbital size could not produce it, because $F$ does not respond to size; the orbitals must change shape.

For Na⁺ the separate terms are:

| Orbital | $c(0)$ (bohr$^{-3/2}$) | $I$ (bohr$^{3/2}$) | $c(0)I$ | $c(0)M$ (bohr²) |
|---|---|---|---|---|
| 1s | 19.83 | 0.433 | 8.585 | 1.19 |
| 2s | 4.841 | −4.344 | −21.029 | −46.27 |

Therefore $F=1-8.585+21.029=13.44$. The 2s orbital has the smaller contact value but much the larger integral, and it supplies the larger term.

The separation into 1s and 2s terms depends on the choice of orbitals, but $F$ does not. If $c'_m=\sum_nU_{mn}c_n$ with $U$ orthogonal, then $\sum_mc'_m(0)I'_m=\sum_{nn'}(U^TU)_{nn'}c_n(0)I_{n'}=\sum_nc_n(0)I_n$.

## 6. An envelope for the vacancy

Take the shell of six Na⁺ ions at distance $d$ from an anion vacancy in a rock-salt lattice, with $d=5.3$ bohr (2.805 Å), a rounded value of the size found in sodium chloride. As envelope choose

$$\varphi(r)=C(1+\zeta r)e^{-\zeta r},$$

which has zero slope at the vacancy centre. With $u=\zeta r$ and $\int_0^\infty u^me^{-2u}du=m!/2^{m+1}$,

$$1=\frac{4\pi C^2}{\zeta^3}\int_0^\infty(u^2+2u^3+u^4)e^{-2u}du=\frac{4\pi C^2}{\zeta^3}\Big(\frac14+\frac34+\frac34\Big),$$

so $C^2=\zeta^3/(7\pi)$. The derivative is $\varphi'=-C\zeta^2re^{-\zeta r}$. The kinetic energy follows as

$$T=\frac12\int|\varphi'|^2d^3r=2\pi C^2\zeta^4\,\frac{3}{4\zeta^5}=\frac{3\zeta^2}{14},$$

and the Laplacian as

$$\nabla^2\varphi=\frac1{r^2}\frac{d}{dr}(r^2\varphi')=-C\zeta^2(3-\zeta r)e^{-\zeta r},\qquad
\frac{\nabla^2\varphi}{\varphi}=\frac{\zeta^2(\zeta r-3)}{1+\zeta r}.$$

**Potential energy.** Fix $\zeta$ by minimizing the energy in the field of the surrounding ions, treated as point charges $q=\pm1$ at their lattice sites. By the shell theorem, the energy of the electron with a charge $q$ at distance $R$ is

$$-q\int\frac{|\varphi|^2}{\max(r,R)}d^3r=-\frac qR+q\int_{r>R}\Big(\frac1R-\frac1r\Big)|\varphi|^2d^3r .$$

The terms $-q/R$ add up to a constant independent of $\zeta$, which is dropped. In the remainder put $a=\zeta R$ and use $4\pi r^2|\varphi|^2dr=\tfrac47u^2(1+u)^2e^{-2u}du$:

$$\int_{r>R}\Big(\frac1R-\frac1r\Big)|\varphi|^2d^3r=\frac{4}{7R}\int_a^\infty(u-a)\,g(u)\,e^{-2u}du,\qquad g(u)=u+2u^2+u^3 .$$

Set $u=a+v$ and expand the cubic as $g(a)+g'(a)v+\tfrac12g''(a)v^2+v^3$. The integrals of $v,v^2,v^3,v^4$ with $e^{-2v}$ are $\tfrac14,\tfrac14,\tfrac38,\tfrac34$, so the $u$-integral equals

$$e^{-2a}\Big[\frac g4+\frac{g'}4+\frac{3g''}{16}+\frac34\Big]
=e^{-2a}\Big[\frac74+\frac{19a}8+\frac{5a^2}4+\frac{a^3}4\Big],$$

where $g'=1+4a+3a^2$ and $g''=4+6a$ were inserted. Multiplying by $4/7$ defines

$$p(a)=e^{-2a}\Big(1+\frac{19a}{14}+\frac{5a^2}{7}+\frac{a^3}{7}\Big).$$

With $\eta=\zeta d$ and ion $j$ at distance $t_jd$, the part of the energy that depends on $\eta$ is

$$E(\eta)=\frac{3\eta^2}{14d^2}+\frac1d\sum_j\frac{q_j}{t_j}\,p(\eta t_j).$$

The kinetic term favours a wide envelope. The positive nearest shell opposes it, because density beyond that shell is less strongly bound by it than density inside. The exponential in $p$ makes the sum converge quickly. The numerical minimum is at $\eta=2.924$, so $\zeta=0.5518$ bohr$^{-1}$.

## 7. Evaluation for the six sodium ions

The envelope density at a sodium nucleus is

$$\varphi(R)^2=\frac{\zeta^3}{7\pi}(1+\eta)^2e^{-2\eta}=3.392\times10^{-4}\ \text{bohr}^{-3}.$$

The squared overlaps, summed over the six ions, are 0.0384 for the s cores and 0.0066 for the p cores. Hence

$$N^2=\frac1{1-0.0384-0.0066}=1.047 .$$

The amplified density is

$$|\psi(R)|^2=1.047\times180.8\times3.392\times10^{-4}=0.0642\ \text{bohr}^{-3}.$$

**First correction.** At $r=d$ the Laplacian ratio is $-0.00587$ bohr$^{-2}$, and $\sum c(0)M=1.19-46.27=-45.08$ bohr². The corrected factor is

$$13.445-\tfrac16(-0.00587)(-45.08)=13.401 ,$$

which lowers the density to 0.0638 bohr$^{-3}$. The correction is small here partly because $\nabla^2\varphi$ vanishes at $\zeta r=3$, and the optimal $\eta$ happens to lie close to 3. Another envelope or lattice need not share this advantage.

**Full orthogonalization.** With all the cores of the six ions, their mutual overlaps and the complete variation of the envelope, the density is 0.0632 bohr$^{-3}$. Relative to this value the leading formula is 1.6% too high, and the corrected one 0.9% too high. With the p orbitals taken along the cube axes, the largest overlap matrix element between cores on different sodium ions is $5.4\times10^{-5}$.

These percentages measure the factorization alone, and the 1.6% benefits from the same near-vanishing of $\nabla^2\varphi$ at the nuclei, so it belongs to this example only. The result also inherits the uncertainty of the envelope. At fixed $d$,

$$\frac{d\ln\varphi(R)^2}{d\ln\eta}=3+\frac{2\eta}{1+\eta}-2\eta\approx-1.4,$$

so to first order a 10% error in $\zeta$ changes $\varphi(R)^2$ by about 14%. The fully orthogonalized density changes somewhat less, by about 12%, which is still well above the error of the factorization.

## 8. The hyperfine coupling

The isotropic coupling measures the contact density. A nuclear moment $\mathbf m$ has the vector potential $(\mu_0/4\pi)\nabla\times(\mathbf m/r)$, with $r$ now measured from the nucleus, and therefore the field

$$\mathbf B=\frac{\mu_0}{4\pi}\Big[\nabla\Big(\nabla\cdot\frac{\mathbf m}r\Big)-\mathbf m\nabla^2\frac1r\Big].$$

The isotropic part of $\partial_i\partial_j(1/r)$ is $\tfrac13\delta_{ij}\nabla^2(1/r)=-\tfrac{4\pi}3\delta_{ij}\delta(\mathbf r)$. The isotropic part of the field is thus

$$\frac{\mu_0}{4\pi}\Big(-\frac{4\pi}3+4\pi\Big)\mathbf m\,\delta(\mathbf r)=\frac{2\mu_0}3\mathbf m\,\delta(\mathbf r).$$

The remaining traceless part gives the anisotropic dipolar coupling. The nuclear moment is $g_N\mu_N\mathbf I$ and the electron moment is $-g_e\mu_B\mathbf S$ with $g_e>0$. The energy $-\boldsymbol\mu_e\cdot\mathbf B$ becomes $a\,\mathbf I\cdot\mathbf S$ with

$$a=\frac{2\mu_0}3\,g_e\mu_B\,g_N\mu_N\,|\psi(\mathbf R)|^2 ,$$

where the density is in SI units. Division by Planck's constant gives a frequency.

For $^{23}$Na the measured $g_N$ is about 1.5. The program takes 1.478 as its input parameter, and all couplings are proportional to it. With this input the bare envelope would give 0.401 MHz. Amplification multiplies this by $N^2A=1.047\times180.8=189$, which yields 75.9 MHz. Full orthogonalization gives 74.8 MHz. Within this model, which orthogonalizes to the six sodium cores only, the coupling is therefore about 75 MHz, and nearly all of its size comes from the core of the sodium ion.

## 9. Where the result fails

The factorization requires an envelope that varies little across the core. The first quantity to examine is the Laplacian term of part 3 compared with $F$. It is not sufficient near a zero of $\nabla^2\varphi$: in part 7 this term removes about 0.7% of the full density, while an error of 0.9% remains. The result also requires that the cores of neighbouring ions barely overlap; otherwise the inverse overlap matrix of part 2 is needed and $A$ is no longer a property of one ion.

Other limits lie in the model. The occupied orbitals of the anions are left out altogether, and this affects the amplitude as well as $N$. Each sodium ion has five anions at distance $d$, and free Cl⁻ orbitals overlap its core by up to about 0.05, so the condition of barely overlapping cores is not met in sodium chloride. Orthogonalizing also to free-ion Cl⁻ orbitals on the 18 nearest anion sites lowers $\psi(\mathbf R)/N\varphi(\mathbf R)$ from 13.3 to about 10, raises $N^2$ to about 1.39, and gives a density near 0.047 bohr$^{-3}$, about a quarter below the six-ion value. The ions also stay at their lattice sites although the vacancy would displace them. Spin polarization of the cores would add a contact term that $A$ does not contain. The exchange that causes it is quadratic in $\psi$, so for an envelope nearly constant across the core this term also scales as $N^2|\varphi(\mathbf R)|^2$: it changes the numerical factor of the coupling, not its dependence on the envelope. For heavy ions the nonrelativistic contact values $c_{ns}(0)$ are themselves inadequate.

The numerical check tests the closed formulas and compares the factorized density with the full six-ion orthogonalization.

## Numbers as computed

```
HYDROGENIC CORES (dimensionless)
c(0)*I for 1s: 8
c(0)*I for 2s: -16
c(0)*I for 3s: 24
c(0)*I for 4s: -32
A exact, 1s core: 49; 1s+2s core: 81
A on radial grid, same cores: 49.0000; 81.0000
HARTREE-FOCK IONS
Li+: energy -7.2364 hartree, F = -8.101, A = 65.6
Na+: energy -161.6770 hartree, F = 13.445, A = 180.8
K+: energy -599.0176 hartree, F = -22.769, A = 518.4
Na+ energy, Gaussian basis: -161.6769 hartree
SODIUM ION CORE
1s: c(0) = 19.8285 bohr^-3/2, I = 0.4329 bohr^3/2
1s: c(0)*I = 8.585, c(0)*M = 1.194 bohr^2
2s: c(0) = 4.8406 bohr^-3/2, I = -4.3444 bohr^3/2
2s: c(0)*I = -21.029, c(0)*M = -46.270 bohr^2
ENVELOPE
spacing d = 5.3 bohr = 2.805 angstrom
optimal eta = 2.9244; zeta = 0.5518 bohr^-1
phi(R) = 0.01842 bohr^-3/2
phi(R)^2 = 3.3922e-04 bohr^-3
laplacian(phi)/phi at R = -0.00587 bohr^-2
SCALING TEST, ENVELOPE LENGTH DOUBLED
leading error falls by factor 4.03
corrected error falls by factor 15.66
SIX-ION SHELL
summed squared overlaps: s 0.03841, p 0.00656
N^2 = 1.04708
largest core-core overlap between ions = 5.4e-05
F with Laplacian correction = 13.401
contact density, factorized = 0.06420 bohr^-3
contact density, corrected = 0.06378 bohr^-3
contact density, full = 0.06321 bohr^-3
factorized/full = 1.0158
corrected/full = 1.0091
CONTACT COUPLING
hydrogen check = 1422.8 MHz
23Na nuclear g factor (input) = 1.478
bare envelope = 0.401 MHz
factorized = 75.9 MHz
full = 74.8 MHz
```
